# Evanescent Wavevector Loop and Midgap Decay in a Symmetric Two-Band Model

For a gap of 3.4 eV and a band-edge mass of 0.20 free-electron masses, continuing the conduction-band parabola down to midgap gives an amplitude decay constant of 2.99 nm\(^{-1}\). A two-band model with the same gap and mass gives 2.11 nm\(^{-1}\), smaller by a factor \(\sqrt2\). Through 2 nm the two density factors differ by \(\exp[4(2.987-2.112)]\approx 33\). The difference arises because a state in the gap belongs to both bands, and the parabola knows of one.

## 1. Model and conventions

Energy \(E\) is measured from midgap, \(\Delta=E_g/2\), and \(k\) is measured from the band extremum. The envelope Hamiltonian along the tunnelling direction is

\[
H(k)=\hbar v k\,\sigma_x+\Delta\,\sigma_z
=\begin{pmatrix}\Delta&\hbar vk\\ \hbar vk&-\Delta\end{pmatrix},\qquad v>0 .
\]

The basis states are the conduction and valence edge states, and \(v\) measures their coupling. "Symmetric" here means that the edge masses are equal in size and that the diagonal carries no terms in \(k^2\). The second condition matters: section 6 gives models with equal masses and slightly different loops.

Since \(\sigma_x\sigma_z+\sigma_z\sigma_x=0\), the cross terms in \(H^2\) cancel, and

\[
E^2=\Delta^2+\hbar^2v^2k^2. \tag{1}
\]

Near the conduction edge, expansion of the square root gives

\[
E=\Delta\sqrt{1+\frac{\hbar^2v^2k^2}{\Delta^2}}
\approx\Delta+\frac{\hbar^2v^2k^2}{2\Delta}
=\frac{E_g}{2}+\frac{\hbar^2v^2k^2}{E_g}.
\]

The edge mass \(m\) is defined by \(E\approx E_g/2+\hbar^2k^2/(2m)\). Equating the coefficients of \(k^2\),

\[
v^2=\frac{E_g}{2m}. \tag{2}
\]

The lower band is the negative of the upper one, so its curvature is \(-\hbar^2/m\) and its hole mass is also \(m\).

## 2. The loop

In a uniform region, replace \(k\) by \(-i\,d/dx\). The equation \(H\psi=E\psi\) becomes

\[
-i\hbar v\,\sigma_x\psi'=(E-\Delta\sigma_z)\psi .
\]

Multiplication by \(i\sigma_x/(\hbar v)\), with \(\sigma_x^2=1\), gives

\[
\psi'=M\psi,\qquad M=\frac{i}{\hbar v}\,\sigma_x(E-\Delta\sigma_z).
\]

To find the exponents, square \(M\). Because \(\sigma_x\sigma_z\sigma_x=-\sigma_z\),

\[
\begin{aligned}
M^2&=-\frac{1}{\hbar^2v^2}\,[\sigma_x(E-\Delta\sigma_z)\sigma_x](E-\Delta\sigma_z)\\
&=-\frac{1}{\hbar^2v^2}(E+\Delta\sigma_z)(E-\Delta\sigma_z)
=\frac{\Delta^2-E^2}{\hbar^2v^2}.
\end{aligned}
\]

Both \(\sigma_x\) and \(\sigma_x\sigma_z\) have zero trace, so the two eigenvalues of \(M\) are opposite. For \(|E|<\Delta\) they are real, \(\pm\kappa\), and the solutions vary as \(e^{\pm\kappa x}\). With (2),

\[
\kappa(E)=\frac{\sqrt{\Delta^2-E^2}}{\hbar v}
=\sqrt{\frac{2m}{\hbar^2E_g}}\sqrt{\frac{E_g^2}{4}-E^2}. \tag{3}
\]

This is (1) with \(k=i\kappa\). Differentiating \(\hbar^2v^2\kappa^2=\Delta^2-E^2\) gives

\[
\frac{d\kappa}{dE}=-\frac{E}{\hbar^2v^2\kappa}.
\]

The slope is positive below midgap, zero at \(E=0\) and negative above it. The maximum is therefore at midgap:

\[
\kappa_{\max}=\frac{\Delta}{\hbar v}
=\frac{E_g}{2\hbar}\sqrt{\frac{2m}{E_g}}
=\frac{\sqrt{mE_g/2}}{\hbar}. \tag{4}
\]

Dividing (3) by (4) and squaring gives

\[
\left(\frac{E}{\Delta}\right)^2+\left(\frac{\kappa}{\kappa_{\max}}\right)^2=1 .
\]

With both signs of \(\kappa\) this is a closed ellipse through the two band edges. The sign is chosen by the boundary condition: a layer that extends to \(x\to+\infty\) keeps \(e^{-\kappa x}\), while a finite layer needs both solutions.

**Relation to the parabola.** Let \(\varepsilon=E+E_g/2\) be the energy above the valence edge. Then \(\Delta^2-E^2=(\Delta+E)(\Delta-E)=\varepsilon(E_g-\varepsilon)\), and (3) becomes

\[
\kappa^2=\frac{2m}{\hbar^2}\,\varepsilon\left(1-\frac{\varepsilon}{E_g}\right). \tag{5}
\]

For \(\varepsilon\ll E_g\) this is the one-band result for the valence edge; replacing \(\varepsilon\) by \(E_g-\varepsilon\) gives the same limit at the conduction edge. At midgap the bracket equals \(1/2\). Dropping it gives \(\sqrt{mE_g}/\hbar\), which explains the factor \(\sqrt2\) in the opening numbers.

**How the bands join.** Equation (1) can be factored as

\[
E^2=\hbar^2v^2(k-i\kappa_{\max})(k+i\kappa_{\max}).
\]

Near \(k=i\kappa_{\max}\), \(E\) is proportional to \(\sqrt{k-i\kappa_{\max}}\). One circuit round this point in the complex \(k\) plane reverses the sign of the root and exchanges the two energies. The bands are two sheets of one function, joined at the top of the loop. On the imaginary axis beyond that point, \(E^2<0\), so no real energy has \(\kappa>\kappa_{\max}\) in this model.

## 3. Numbers for a gallium-nitride-like case

Take \(E_g=3.4\) eV and \(m=0.20\,m_0\), with \(m_0\) the free-electron mass. These are rough values for gallium nitride along its c axis. It is convenient to use \(C_0=\hbar^2/(2m_0)=0.03810\) eV nm\(^2\). Since \(\hbar^2/m=2C_0m_0/m\), (4) gives

\[
\kappa_{\max}=\sqrt{\frac{(m/m_0)E_g}{4C_0}}
=\sqrt{\frac{0.20\times3.4}{4\times0.03810}}\ \text{nm}^{-1}
=2.11\ \text{nm}^{-1},
\]

or \(2.11\times10^7\) cm\(^{-1}\). The amplitude falls by a factor \(e\) in 0.473 nm and the density in 0.237 nm. For a single decaying wave at midgap, the density factor through 2 nm is \(\exp(-2\times2.112\times2)=2.1\times10^{-4}\). This is an attenuation factor; the transmission of a real layer also contains matching factors from its two interfaces.

The loop is flat near its top. A quarter of the way up the gap, at \(\varepsilon=0.85\) eV, (5) gives \(\kappa/\kappa_{\max}=2\sqrt{0.25\times0.75}=0.866\), hence 1.83 nm\(^{-1}\). Close to an edge the change is fast: at \(\varepsilon=0.17\) eV, \(\kappa\) is 0.92 nm\(^{-1}\). An error in band alignment therefore matters more for states near an edge than for states near midgap.

## 4. Tunnelling across the gap in a uniform field

Let \(F>0\) be the force, charge times field. At fixed total energy, the energy relative to the local midgap changes by \(F\,dx\) over a distance \(dx\). If the field is weak enough for a local \(\kappa\) to have meaning, the amplitude is multiplied by \(\exp(-\int\kappa\,dx)\), and the probability by \(e^{-S}\) with

\[
S=2\int\kappa\,dx=\frac{2}{F}\int_{-\Delta}^{\Delta}\kappa(E)\,dE .
\]

The integral is the area of half an ellipse with semi-axes \(\Delta\) and \(\kappa_{\max}\), namely \(\pi\Delta\kappa_{\max}/2=\pi E_g\kappa_{\max}/4\). Thus

\[
S=\frac{\pi E_g\kappa_{\max}}{2F}
=\frac{\pi\sqrt m\,E_g^{3/2}}{2\sqrt2\,\hbar F}. \tag{6}
\]

A field of 3 MV/cm, of the order of breakdown in this material, means \(F=0.30\) eV/nm. The tunnelling distance is \(E_g/F=3.4/0.30=11.3\) nm, and

\[
S=\frac{\pi\times3.4\times2.112}{2\times0.30}=37.6,\qquad e^{-S}\approx5\times10^{-17}.
\]

The energy drop over one midgap decay length is 0.14 eV, about 4 % of the gap, so a local \(\kappa\) is a sound description there. It fails close to the edges, where \(1/\kappa\) diverges. A direct solution tests whether this spoils (6). The equations \(i\hbar\dot\psi=H(k)\psi\) and \(\hbar\dot k=F\) were integrated from \(k=-30\kappa_{\max}\), in the lower band, to \(+30\kappa_{\max}\). At 56.4 MV/cm the probability of ending in the upper band was 0.13532, against 0.13534 from \(e^{-S}\); at 28.2 MV/cm both were 0.01832. These fields are far above any usable one and serve to make the probability large enough to compute accurately. They support both the exponent and a prefactor of one within this model.

For comparison, suppose each half of the gap were given its own edge parabola, which rises to \(\sqrt2\,\kappa_{\max}\) at midgap. The area would be

\[
2\int_0^\Delta\sqrt2\,\kappa_{\max}\sqrt{\frac{u}{\Delta}}\,du
=\frac{4\sqrt2}{3}\,\Delta\kappa_{\max},
\]

with \(u\) the distance in energy from the edge. Its ratio to \(\pi\Delta\kappa_{\max}/2\) is \(8\sqrt2/(3\pi)=1.20\). The exponent would become 45.1 and the probability would fall by a factor of about \(2\times10^3\).

## 5. Motion parallel to the barrier

Suppose that transverse motion couples the same two states with the same strength. A conserved transverse wavevector \(k_t\) then adds \(\hbar vk_t\sigma_y\) to \(H\). In a crystal with several p-like valence states, transverse motion also couples the conduction edge to the others, which can add to the total tunnelling probability; the estimate below leaves them out. The three Pauli matrices anticommute, so (1) becomes \(E^2=\Delta^2+\hbar^2v^2(k^2+k_t^2)\). Setting \(k=i\kappa_t\) gives

\[
\kappa_t^2(E)=\kappa^2(E)+k_t^2 .
\]

For a transverse kinetic energy \(\hbar^2k_t^2/(2m)=k_BT\) at 423 K, \(k_t=0.437\) nm\(^{-1}\), and the midgap decay constant rises by 2.1 %. The effect on tunnelling is larger than this suggests. Substituting \(E_g=2\Delta\) and \(\kappa_{\max}=\Delta/(\hbar v)\) in (6) gives \(S=\pi\Delta^2/(\hbar vF)\). Transverse motion replaces \(\Delta^2\) by \(\Delta^2+\hbar^2v^2k_t^2\), so it adds

\[
\delta S=\frac{\pi\hbar v k_t^2}{F}
=\frac{\pi\times0.8048\times0.437^2}{0.30}\approx1.6
\]

and reduces the probability by a factor of about 5 in this two-state model. The thermal value of \(k_t\) is only an illustration: in a filled valence band all \(k_t\) are occupied, and the range that contributes is set by \(\delta S\lesssim1\), not by temperature. The omitted valence states can soften the reduction. Take a three-state version in which \(\hbar vk\) couples the conduction edge to one valence edge and \(\hbar vk_t\) couples it to a second, both at \(-\Delta\); \(\delta S\) is unchanged. Numerical solution shows the total probability from both valence states falling by a factor of about 3.6 at 3 MV/cm. At a stronger field where \(S=6\) at \(k_t=0\), with \(k_t\) raised to 1.10 nm\(^{-1}\) to keep \(\delta S=1.6\), the factor is about 2.8.

## 6. Where the symmetric formula fails

**Unequal masses.** With energy \(\varepsilon\) from the valence edge, let

\[
H=\begin{pmatrix}E_g+Ak^2&Pk\\Pk&Bk^2\end{pmatrix}.
\]

The terms \(A\) and \(B\) contain the free-electron kinetic energy and the influence of remote bands. To second order in \(k\), the coupling raises the upper level and lowers the lower one by \(P^2k^2/E_g\). The edge masses therefore obey

\[
\frac{\hbar^2}{2m_c}=A+\frac{P^2}{E_g},\qquad
\frac{\hbar^2}{2m_v}=\frac{P^2}{E_g}-B .
\]

The eigenvalue condition is \((\varepsilon-E_g-Ak^2)(\varepsilon-Bk^2)=P^2k^2\). Put \(k^2=-X\), with \(X=\kappa^2\), and expand:

\[
ABX^2+bX-c=0,
\]
\[
b=P^2+A\varepsilon-B(E_g-\varepsilon),\qquad c=\varepsilon(E_g-\varepsilon).
\]

The root that vanishes at both edges, for \(b>0\), is

\[
\kappa^2=\frac{2c}{b+\sqrt{b^2+4ABc}} . \tag{7}
\]

This form also remains usable when \(AB=0\), where it gives \(c/b\). If \(AB<0\), check that \(b^2+4ABc\ge0\); otherwise \(\kappa\) is complex and (7) does not give a real decay constant. The asymmetry enters through \(db/d\varepsilon=A+B\). Subtracting the second mass relation from the first shows that \(A+B=(\hbar^2/2)(1/m_c-1/m_v)\). If the valence mass is the heavier, \(b\) grows with \(\varepsilon\), the denominator is smaller on the valence side, and the maximum moves towards the valence edge.

Three cases show the size of the effect. The gap, \(m_c=0.20\,m_0\) and \(A=C_0\) are held fixed, which also fixes \(P\); \(B\) is varied.

| \(m_v/m_0\) | maximum \(\kappa\) (nm\(^{-1}\)) | position \(\varepsilon\) (eV) | \(S\) at 3 MV/cm |
|---|---|---|---|
| 0.200 | 2.12 | 1.70 | 37.7 |
| 0.333 | 2.36 | 1.49 | 42.0 |
| 1.000 | 2.77 | 1.12 | 49.1 |

In the first row the masses are equal but \(k^2\) terms remain, with \(B=-A\); relative to (4) the maximum rises by 0.5 %. In the second row both diagonal terms contain just the free-electron energy, \(A=B=C_0\), and the rise is 12 %. The last row is a deliberately severe case, with a rise of 31 %. Its exponent exceeds 37.6 by 11.5, which lowers the probability by a factor of about \(10^5\).

The last two rows also show a limit of the quadratic terms. With \(A\) and \(B\) both positive, the lower band turns upward at large real \(k\) and re-enters the gap, at 16.4 nm\(^{-1}\) in the second row and 5.45 nm\(^{-1}\) in the third. The second value lies inside the zone boundary \(\pi/(0.52\ \text{nm})\approx6.0\) nm\(^{-1}\). These states are artefacts of the truncated Hamiltonian. Formula (7) leaves them out, but a direct discretisation of \(H\) can contain them.

**A lattice.** Consider a chain of period \(a\) with alternating hoppings \(t_1>t_2>0\). Its energies satisfy \(E^2=|t_1+t_2e^{-ika}|^2\). Writing \(k=\pi/a+q\),

\[
E^2=t_1^2+t_2^2-2t_1t_2\cos qa
=(t_1-t_2)^2+4t_1t_2\sin^2\frac{qa}{2}.
\]

Equal gap and edge mass require \(t_1-t_2=\Delta\) and \(a\sqrt{t_1t_2}=\hbar v\). With \(q=i\kappa_{\rm lat}\), \(\sin^2(qa/2)=-\sinh^2(\kappa_{\rm lat}a/2)\), so

\[
\sinh\frac{\kappa_{\rm lat}a}{2}
=\frac{a\sqrt{\Delta^2-E^2}}{2\hbar v}=\frac{\kappa a}{2},
\qquad
\kappa_{\rm lat}=\frac2a\,\mathrm{arsinh}\frac{\kappa a}{2}.
\]

For small \(\kappa a\) the relative reduction is \((\kappa a)^2/24\). With \(a=0.52\) nm, roughly the full c-axis period, the midgap value falls by 4.4 %. The decay of the Green function in a finite chain gives the same reduction. This chain is a gauge of discreteness, not a model of the crystal's bonding.

## 7. Use for real devices

In wurtzite gallium nitride, the conduction edge couples along the c axis mainly to the light valence band of \(p_z\) character. That band, not the heavy-hole band, is the natural partner in the loop. Its mass along c is also light, so equal masses are a reasonable start for \(\kappa\), but the tunnelling probability is less forgiving. If the coupled valence mass were \(0.14\,m_0\), (7) with \(A=C_0\) would put \(\kappa_{\max}\) 8 % below (4) and raise the probability at 3 MV/cm by a factor of roughly 20. The parameters used here are typical but rough. Apart from the deliberately severe case, the largest change in \(\kappa_{\max}\) considered here comes from the mass of the coupled valence band: going from the first row of the table to the second raises \(\kappa_{\max}\) by 11 % and lowers the tunnelling probability by a factor of about 73. Both probability factors depend on the choice \(A=C_0\): for \(A\) between \(-C_0\) and \(2C_0\) at the same masses, the factor of 20 runs from about 32 to 13 and the factor of 73 from about 200 to 60. That is a large step in the mass, from 0.200 to 0.333 \(m_0\). For equal relative steps the gap matters more: starting from the first row, a gap larger by 10 % at fixed masses adds 5.8 to the exponent, while a valence mass larger by 10 % adds 0.8.

The other changes in \(\kappa_{\max}\) are smaller. A mass larger by 10 %, at fixed gap, adds 4.9 %. A valence-edge splitting of 0.03 eV, added to the gap at fixed mass, adds 0.4 %. For heating, assume that the coupling \(v\) stays fixed and the gap shrinks by a rough 0.5 meV/K. From 300 to 423 K it falls to 3.34 eV. By (2) the mass then falls in proportion to the gap, and \(\kappa_{\max}=E_g/(2\hbar v)\) decreases by 1.8 %. Holding the mass fixed instead would give half that relative change, because (4) then varies as \(\sqrt{E_g}\).

Carrier degeneracy changes which states are occupied but does not alter (3) for a given Hamiltonian. Gap narrowing by heavy doping does alter it and is not included. Traps and phonons can open other leakage paths, and field crowding can raise the local field, so \(e^{-S}\) is the probability of one ideal process and not a prediction of leakage current.

For implementation:

- Measure \(E\) from the local midgap at each position. Inside the gap use (3); outside it use \(k=\sqrt{E^2-\Delta^2}/(\hbar v)\).
- Use \(\kappa\) for amplitudes and \(2\kappa\) for densities.
- Enter the edge mass in (4), not a mass fitted over a wide energy range.
- If the coupled masses differ, take the square root of (7) and integrate that \(\kappa\) for the exponent; do not assume that the maximum is at midgap. The gap and the two masses do not fix \(A\), \(B\) and \(P\); one further input, such as the interband coupling \(P\), is needed.

The numerical output below lists further points on the loop and the main inputs.

## Numbers as computed

```
INPUTS (rough, GaN-like, c axis)
gap = 3.40 eV; edge mass = 0.20 m0
field = 3.0 MV/cm; temperature of use = 423 K
gap slope = -0.5 meV/K from 300 K
valence splitting = 0.03 eV; period = 0.52 nm
LOOP
hbar^2/(2 m0) = 0.03810 eV nm^2
hbar v = 0.8048 eV nm
velocity v = 1.223e+06 m/s
edge mass from finite differences = 0.20000 m0
energy above valence edge (eV), kappa (1/nm):
  0.17  0.921
  0.34  1.267
  0.85  1.829
  1.70  2.112
  2.55  1.829
  3.06  1.267
  3.23  0.921
kappa_max = 2.1123 1/nm = 2.112e+07 1/cm
one-band parabola at midgap = 2.9873 1/nm
amplitude decay length = 0.473 nm
density decay length = 0.237 nm
density factor through 2.0 nm = 2.14e-04
TUNNELLING ACROSS THE GAP
tunnelling distance = 11.33 nm
exponent = 37.60; probability = 4.66e-17
energy drop over 1/kappa_max = 0.142 eV
strong-field test: field (MV/cm), computed, formula:
  56.4  0.13532  0.13534
  28.2  0.01832  0.01832
UNEQUAL MASSES AND k^2 TERMS
equal masses, k^2 terms kept: valence mass = 0.200 m0
  max kappa = 2.123 1/nm (+0.5 %)
  at 1.70 eV above valence edge; exponent = 37.75
free-electron term only: valence mass = 0.333 m0
  max kappa = 2.362 1/nm (+11.8 %)
  at 1.49 eV above valence edge; exponent = 42.04
severe heavy valence band: valence mass = 1.000 m0
  max kappa = 2.767 1/nm (+31.0 %)
  at 1.12 eV above valence edge; exponent = 49.07
OTHER CHANGES OF kappa_max
mass larger by 10 %: +4.9 %
gap at 423 K = 3.338 eV, mass = 0.1964 m0
heating at fixed v: -1.8 %
valence splitting at fixed mass: +0.4 %
thermal transverse k = 0.437 1/nm: +2.1 %
lattice chain, full period: -4.4 %
lattice miss at 0.10 and 0.05 nm: 1.85e-03, 4.64e-04
```
